# Thermal sticking over a sharp barrier: normal versus total translational energy: a numerical check

```python
# Result under test: for a thermal flux on a surface with a sharp barrier E,
#   normal-energy control:  S_n = f exp(-x)
#   total-energy control:   S_t = f (1 + x) exp(-x),     x = E/(k T)
# T: gas temperature; f: energy-independent open fraction (f = 1 in the bare law).
# Scaled velocities are w = v / sqrt(2 k T / m); z is the surface normal.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import erfc, expit, comb

k, eV, h, c = const.k, const.e, const.h, const.c

# Round model inputs, in the rough regime of silicon growth from silane
T = 900.0                       # K
p_mTorr = 1.0
E_eV = 0.40
open_fraction = 0.02
mass_u = 32.0
lattice_nm = 0.543              # silicon cubic cell, eight atoms
p = p_mTorr * 1e-3 * const.torr
m = mass_u * const.atomic_mass
kT = k * T
kT_eV = kT / eV
x = E_eV / kT_eV


def normal_law(y):
    return np.exp(-y)


def total_law(y):
    return (1 + y) * np.exp(-y)


def arriving(y, energy_power=0):
    """Velocity-space flux integrals: (normal energy above y,
    normal energy below y but total energy above y)."""
    root = np.sqrt(y)

    def weight(wp, wz):
        e = wz**2 + wp**2
        return 4 * wz * wp * np.exp(-e) * e**energy_power
    opts = dict(epsabs=1e-14, epsrel=1e-10)
    direct = dblquad(weight, root, root + 7, 0, 8, **opts)[0]
    oblique = dblquad(weight, 0, root,
                      lambda wz: np.sqrt(max(y - wz**2, 0.0)),
                      lambda wz: root + 7, **opts)[0]
    return direct, oblique


# Both laws from the definition, for low, example and high barriers
for y in (0.5, x, 12.0):
    direct, oblique = arriving(y)
    assert abs(direct / normal_law(y) - 1) < 1e-6
    assert abs(oblique / (y * np.exp(-y)) - 1) < 1e-6
    assert abs((direct + oblique) / total_law(y) - 1) < 1e-6
direct, oblique = arriving(x)

# Monte Carlo with Cartesian Maxwell velocities in SI units
rng = np.random.default_rng(12345)
v = rng.normal(0.0, np.sqrt(kT / m), size=(3, 2_000_000))
w_flux = np.maximum(v[2], 0.0)
hits = (0.5 * m * v[2]**2 > E_eV * eV,
        0.5 * m * (v**2).sum(axis=0) > E_eV * eV)
mc = []
for hit, expected in zip(hits, (normal_law(x), total_law(x))):
    value = (w_flux * hit).sum() / w_flux.sum()
    error = np.sqrt((w_flux**2 * (hit - value)**2).sum()) / w_flux.sum()
    assert abs(value - expected) < 5 * error
    assert error < 0.03 * expected
    mc.append((value, error))
del v, w_flux, hits

# Impingement flux from the one-dimensional Maxwell distribution
v_th = np.sqrt(2 * kT / m)
mean_flux_speed = v_th / np.sqrt(np.pi) * quad(
    lambda w: w * np.exp(-w**2), 0, 10)[0]
flux = p / np.sqrt(2 * np.pi * m * kT)
assert abs(p / kT * mean_flux_speed / flux - 1) < 1e-8

# Density weighting, the tempting but wrong average
root = np.sqrt(x)
dens_n = 2 / np.sqrt(np.pi) * quad(lambda w: np.exp(-w**2), root, root + 7)[0]
dens_t = 4 / np.sqrt(np.pi) * quad(
    lambda w: w**2 * np.exp(-w**2), root, root + 7)[0]
assert abs(dens_n / erfc(root) - 1) < 1e-6
assert abs(dens_t / (erfc(root) + 2 * np.sqrt(x / np.pi) * np.exp(-x)) - 1) < 1e-6


# Thermal beam at a fixed angle, normal-energy control
def beam_normal(cosine):
    low = root / cosine
    return 2 * quad(lambda w: w**3 * np.exp(-w**2), low, low + 7,
                    epsabs=0, epsrel=1e-10)[0]


angles = (0, 30, 60)
beam = []
for angle in angles:
    cosine = np.cos(np.radians(angle))
    value = beam_normal(cosine)
    assert abs(value / total_law(x / cosine**2) - 1) < 1e-6
    beam.append(value)
cos_average = quad(lambda q: 2 * q * beam_normal(q), 0.05, 1,
                   epsabs=1e-12, epsrel=1e-8)[0]
assert abs(cos_average / normal_law(x) - 1) < 1e-6

# Apparent activation energies: slopes and mean-energy differences
step = 1e-3
lo, hi = arriving(x - step), arriving(x + step)
slope_n = -np.log(hi[0] / lo[0]) / (2 * step) * E_eV
slope_t = -np.log(sum(hi) / sum(lo)) / (2 * step) * E_eV
Ea_t = E_eV * x / (1 + x)
assert abs(slope_n - E_eV) < 1e-5 and abs(slope_t - Ea_t) < 1e-5
energy_direct, energy_oblique = arriving(x, 1)
mean_n = energy_direct / direct * kT_eV
mean_t = (energy_direct + energy_oblique) / (direct + oblique) * kT_eV
mean_all = sum(arriving(0.0, 1)) * kT_eV
assert abs(mean_all - 2 * kT_eV) < 1e-6
assert abs(mean_n - mean_all - E_eV) < 1e-6
assert abs(mean_t - mean_all - Ea_t) < 1e-6

# Growth rates
S_n = open_fraction * normal_law(x)
S_t = open_fraction * total_law(x)
atom_density = 8 / (lattice_nm * 1e-9)**3
growth_n, growth_t = (flux * S / atom_density * 1e9 * 60 for S in (S_n, S_t))

# Neglected effect: Gaussian spread of barriers
sigma_eV = 0.05
s = sigma_eV / kT_eV


def spread_factor(law):
    return quad(lambda g: np.exp(-g**2 / 2) / np.sqrt(2 * np.pi)
                * law(x + s * g), -7, 7, epsabs=1e-13)[0] / law(x)


spread_n, spread_t = spread_factor(normal_law), spread_factor(total_law)
assert abs(spread_n - np.exp(s**2 / 2)) < 1e-6
assert abs(spread_t - np.exp(s**2 / 2) * (1 + x - s**2) / (1 + x)) < 1e-6

# Neglected effect: transmission of a parabolic barrier top
barrier_cm = 1000.0
u = h * c * barrier_cm * 100 / kT


def transmitted(power):
    return quad(lambda y: y**power * np.exp(-y)
                * expit(2 * np.pi * (y - x) / u), 0, 50,
                points=[x], epsabs=1e-13, limit=200)[0]


tunnel_n = transmitted(0) / normal_law(x)
tunnel_t = transmitted(1) / total_law(x)
assert abs(tunnel_n - (u / 2) / np.sin(u / 2)) < 1e-5

# Neglected effect: vibrational energy lowers the barrier one for one (not a bound)
stretch_cm, bend_cm = 2200.0, 950.0          # rough; 4 and 5 modes
q_s, q_b = (h * c * nu * 100 / kT for nu in (stretch_cm, bend_cm))
n_s, n_b = np.meshgrid(np.arange(25), np.arange(60), indexing="ij")
e_vib = n_s * q_s + n_b * q_b
prob = comb(n_s + 3, 3) * comb(n_b + 4, 4) * np.exp(-e_vib)
prob /= prob.sum()
vib_mean = (prob * e_vib).sum()
assert abs(vib_mean - 4 / np.expm1(q_s) - 0 if False else
           vib_mean - 4 * q_s / np.expm1(q_s) - 5 * q_b / np.expm1(q_b)) < 1e-8
left = np.maximum(x - e_vib, 0)
vib_n = (prob * normal_law(left)).sum() / normal_law(x)
vib_t = (prob * total_law(left)).sum() / total_law(x)

# Neglected effect: gas cooler than the wafer
T_cool = 600.0
x_cool = E_eV * eV / (k * T_cool)

# Neglected effect: hydrogen blocks sites (four H per silane, two free sites)
site_density = 2 / (lattice_nm * 1e-9)**2    # ideal silicon (100) plane
des_prefactor, des_eV = 1e15, 2.5            # rough, first order
k_des = des_prefactor * np.exp(-des_eV / kT_eV)
coverage = []
for S in (S_n, S_t):
    r = 4 * flux * S / (k_des * site_density)
    theta = brentq(lambda t: r * (1 - t)**2 - t, 0, 1, xtol=1e-14)
    assert abs(theta - (2 * r + 1 - np.sqrt(4 * r + 1)) / (2 * r)) < 1e-9
    coverage.append(theta)
blocked_ratio = S_t * (1 - coverage[1])**2 / (S_n * (1 - coverage[0])**2)

diameter_nm = 0.5                           # rough collision diameter
path_cm = 100 * kT / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9)**2 * p)

print(f"Gas temperature: {T:.0f} K; pressure: {p_mTorr:.1f} mTorr")
print(f"Barrier E: {E_eV:.2f} eV; open fraction f: {open_fraction:.2f}")
print(f"Molecular mass: {mass_u:.0f} u; Si cell edge: {lattice_nm:.3f} nm")
print(f"kT: {kT_eV:.5f} eV; x = E/kT: {x:.4f}")
print(f"Impingement flux: {flux * 1e-4:.4e} cm^-2 s^-1")
print(f"exp(-x), normal control, f=1: {normal_law(x):.4e}")
print(f"x exp(-x), oblique extra, f=1: {x * np.exp(-x):.4e}")
print(f"(1+x)exp(-x), total control, f=1: {total_law(x):.4e}")
print(f"Velocity quadrature, normal: {direct:.4e}; total: {direct + oblique:.4e}")
print(f"Monte Carlo, normal: {mc[0][0]:.3e} +/- {mc[0][1]:.1e}")
print(f"Monte Carlo, total: {mc[1][0]:.3e} +/- {mc[1][1]:.1e}")
print(f"Ratio total/normal: {S_t / S_n:.3f}")
print(f"Wrong density weighting, normal: {dens_n:.3e}; total: {dens_t:.3e}")
print(f"Sticking with f, normal: {S_n:.3e}; total: {S_t:.3e}")
print(f"Si atom density: {atom_density * 1e-6:.3e} cm^-3")
print(f"Growth rate, normal: {growth_n:.3f} nm/min; total: {growth_t:.3f} nm/min")
for angle, value in zip(angles, beam):
    print(f"Beam at {angle} deg, normal control, f=1: {value:.3e}")
print(f"Cosine average of beam sticking, f=1: {cos_average:.4e}")
print(f"Apparent activation, normal: {slope_n:.4f} eV; total: {slope_t:.4f} eV")
print(f"Mean energy of all arrivals: {mean_all:.4f} eV")
print(f"Mean energy of reacting, normal: {mean_n:.4f} eV; total: {mean_t:.4f} eV")
print(f"Barrier spread (std dev): {sigma_eV:.2f} eV; s = sigma/kT: {s:.4f}")
print(f"Spread factor, normal: {spread_n:.3f}; total: {spread_t:.3f}")
print(f"Barrier-top wavenumber: {barrier_cm:.0f} cm^-1; u: {u:.4f}")
print(f"Tunnelling factor, normal: {tunnel_n:.3f}; total: {tunnel_t:.3f}")
print(f"Rough vibrations: 4 at {stretch_cm:.0f}, 5 at {bend_cm:.0f} cm^-1")
print(f"Mean thermal vibrational energy: {vib_mean * kT_eV:.3f} eV")
print(f"Full vibrational help, factor normal: {vib_n:.2f}; total: {vib_t:.2f}")
print(f"Cool gas: {T_cool:.0f} K; x: {x_cool:.3f}")
print(f"Cool gas, f=1, normal: {normal_law(x_cool):.3e}; "
      f"total: {total_law(x_cool):.3e}")
print(f"Cool/hot sticking, normal: {normal_law(x_cool) / normal_law(x):.4f}; "
      f"total: {total_law(x_cool) / total_law(x):.4f}")
print(f"H desorption inputs: {des_prefactor:.0e} s^-1, {des_eV:.1f} eV")
print(f"H desorption rate: {k_des:.2f} s^-1; "
      f"sites: {site_density * 1e-4:.2e} cm^-2")
print(f"H coverage, normal: {coverage[0]:.4f}; total: {coverage[1]:.4f}")
print(f"Ratio total/normal with H blocking: {blocked_ratio:.3f}")
print(f"Mean free path: {path_cm:.1f} cm (diameter {diameter_nm:.1f} nm)")
print("all good")
```

It prints:

```
Gas temperature: 900 K; pressure: 1.0 mTorr
Barrier E: 0.40 eV; open fraction f: 0.02
Molecular mass: 32 u; Si cell edge: 0.543 nm
kT: 0.07756 eV; x = E/kT: 5.1576
Impingement flux: 2.0699e+17 cm^-2 s^-1
exp(-x), normal control, f=1: 5.7557e-03
x exp(-x), oblique extra, f=1: 2.9685e-02
(1+x)exp(-x), total control, f=1: 3.5441e-02
Velocity quadrature, normal: 5.7557e-03; total: 3.5441e-02
Monte Carlo, normal: 5.638e-03 +/- 1.6e-04
Monte Carlo, total: 3.484e-02 +/- 3.1e-04
Ratio total/normal: 6.158
Wrong density weighting, normal: 1.319e-03; total: 1.607e-02
Sticking with f, normal: 1.151e-04; total: 7.088e-04
Si atom density: 4.997e+22 cm^-3
Growth rate, normal: 0.286 nm/min; total: 1.762 nm/min
Beam at 0 deg, normal control, f=1: 3.544e-02
Beam at 30 deg, normal control, f=1: 8.125e-03
Beam at 60 deg, normal control, f=1: 2.374e-08
Cosine average of beam sticking, f=1: 5.7557e-03
Apparent activation, normal: 0.4000 eV; total: 0.3350 eV
Mean energy of all arrivals: 0.1551 eV
Mean energy of reacting, normal: 0.5551 eV; total: 0.4902 eV
Barrier spread (std dev): 0.05 eV; s = sigma/kT: 0.6447
Spread factor, normal: 1.231; total: 1.148
Barrier-top wavenumber: 1000 cm^-1; u: 1.5986
Tunnelling factor, normal: 1.115; total: 1.075
Rough vibrations: 4 at 2200, 5 at 950 cm^-1
Mean thermal vibrational energy: 0.199 eV
Full vibrational help, factor normal: 40.81; total: 10.19
Cool gas: 600 K; x: 7.736
Cool gas, f=1, normal: 4.367e-04; total: 3.815e-03
Cool/hot sticking, normal: 0.0759; total: 0.1076
H desorption inputs: 1e+15 s^-1, 2.5 eV
H desorption rate: 10.01 s^-1; sites: 6.78e+14 cm^-2
H coverage, normal: 0.0137; total: 0.0741
Ratio total/normal with H blocking: 5.426
Mean free path: 8.4 cm (diameter 0.5 nm)
all good
```
